**Length factor in flexible-length shooting moves: exact lattice test and a two-dimensional Verlet model**

A transition path runs from state $A$ to state $B$ through $n$ interior slices and has weight $P=\pi(z_0)\prod p(z_k\to z_{k+1})$; with uniform choice of the shooting slice and a backward kernel adjoint to $p$, the acceptance $\min(1,n_\text{old}/n_\text{new})$ samples $P$, and selection weights of sum $W$ with acceptance $\min(1,g_\text{old}/g_\text{new})$ sample $PW/g$. On a $4\times2$ lattice the program enumerates all 358 paths with $n\le6$, compares their weights with matrix powers, builds the shooting matrix from the definition of the move, and asserts detailed balance for the two-way rule and the predicted stationary vector for one-way and two-way shots, wrong counts and weighted selection. For non-reversible dynamics it asserts that the bare ratio fails while the adjoint kernel and the full ratio recover $P$. For velocity Verlet in a curved double well (atomic units) it asserts the forces, time reversibility and unit Jacobian, and uses the extra factor $\exp[-\beta(\Delta H_\text{new}-\Delta H_\text{old})]$ with $\Delta H=H(z_0)-H(z_\text{shoot})$. It asserts that the full rule and the early-rejection form agree with direct forward sampling within four standard errors for $\langle n\rangle$, $\langle\beta H\rangle$ and three cumulative probabilities, and that the run without the length ratio matches the $n$-weighted reference, misses $\langle n\rangle$ and is repaired by weights $1/n$. The output gives $\langle n\rangle=32.30(10)$ directly, $32.18(6)$ with the rule and $36.21(5)$ without it, or mean transit times of 32.2, 32.1 and 36.0 fs.

## Check in Python

```python
# Transition path sampling, flexible length: shooting acceptance rule.
# Path z_0..z_L: z_0 in A, z_L in B, n = L-1 interior slices in neither state;
# weight P = pi(z_0) prod p(z_i -> z_i+1).  Claim: with uniform choice among the n
# interior slices and reversible dynamics, acceptance min(1, n_old/n_new) samples P.
# Selection ~ w(z), W = sum of w on interior, acceptance min(1, g_old/g_new): samples P W/g.
# Non-reversible dynamics needs the adjoint backward kernel or the full ratio.
# Verlet + Maxwell redraw: extra factor exp(-beta[dH_new-dH_old]), dH = H(z_0)-H(z_shoot).
# Part I: exact shooting matrix on a 4x2 lattice. Part II: 2D model vs direct sampling.
import numpy as np
from scipy import constants as sc

# ---------------- Part I: lattice (energies in kT) ----------------
E = np.array([[0.0, 0.4], [1.2, 0.7], [0.9, 1.6], [0.2, -0.1]])
NS, NCUT = 8, 6
pi = np.exp(-E.ravel()); pi /= pi.sum()
T = np.zeros((NS, NS))
for s in range(NS):
    for dx, dy in ((1, 0), (-1, 0), (0, 1), (0, -1)):
        ix, iy = s // 2 + dx, s % 2 + dy
        if 0 <= ix < 4 and 0 <= iy < 2:
            T[s, 2 * ix + iy] = 0.25 * min(1.0, pi[2 * ix + iy] / pi[s])
    T[s, s] = 1 - T[s].sum()
A, I, B = [0, 1], [2, 3, 4, 5], [6, 7]
cycle = [(2, 4), (4, 5), (5, 3), (3, 2)]
eps = 0.8 * min(pi[a] * T[a, b] for a, b in cycle)
Tn = T.copy()                      # same pi, with a circulating current
for a, b in cycle:
    Tn[a, b] += eps / pi[a]; Tn[b, a] -= eps / pi[b]
assert np.allclose(pi @ Tn, pi, atol=1e-14) and np.allclose(Tn.sum(1), 1) and Tn.min() >= 0
paths = []
def grow(p):
    for s in B:
        if T[p[-1], s] > 0: paths.append(p + (s,))
    if len(p) - 1 < NCUT:
        for s in I:
            if T[p[-1], s] > 0: grow(p + (s,))
for a in A:
    for s in I:
        if T[a, s] > 0: grow((a, s))
NP = len(paths)
nl = np.array([len(p) - 2 for p in paths], float)
def weight(Tf):
    return np.array([pi[p[0]] * np.prod([Tf[u, v] for u, v in zip(p, p[1:])]) for p in paths])
for Tf in (T, Tn):
    for n in range(1, NCUT + 1):
        ref = pi[A] @ Tf[np.ix_(A, I)] @ np.linalg.matrix_power(Tf[np.ix_(I, I)], n - 1) @ Tf[np.ix_(I, B)].sum(1)
        assert abs(weight(Tf)[nl == n].sum() - ref) < 1e-15

def shooting_matrix(Tf, Tb, w, g, one_way=False, full=False):
    ids = {}
    site, pre, suf = (-np.ones((NP, NCUT), int) for _ in range(3))
    fwd, bwd, R = (np.ones((NP, NCUT)) for _ in range(3))
    sel = np.zeros((NP, NCUT))
    for a, p in enumerate(paths):
        for i in range(1, len(p) - 1):
            site[a, i-1] = p[i]
            pre[a, i-1] = ids.setdefault(('h', p[:i+1]), len(ids))
            suf[a, i-1] = ids.setdefault(('t', p[i:]), len(ids))
            fwd[a, i-1] = np.prod([Tf[p[k], p[k+1]] for k in range(i, len(p) - 1)])
            bwd[a, i-1] = np.prod([Tb[p[k], p[k-1]] for k in range(1, i + 1)])
            R[a, i-1] = pi[p[0]] * np.prod([Tf[p[k], p[k+1]] for k in range(i)]) / bwd[a, i-1]
            sel[a, i-1] = w[p[i]]
        sel[a] /= sel[a].sum()
    K = np.zeros((NP, NP)); r0 = g[:, None] / g[None, :]
    for i in range(NCUT):
        for j in range(NCUT):
            same = lambda q: (q[:, i, None] == q[None, :, j]) & (q[None, :, j] >= 0)
            acc = np.minimum(1, r0 * R[None, :, j] / R[:, i, None] if full else r0)
            if one_way:
                K += 0.5 * sel[:, i, None] * (same(pre) * fwd[None, :, j] * np.minimum(1, r0)
                                              + same(suf) * bwd[None, :, j] * acc)
            else:
                K += sel[:, i, None] * same(site) * (fwd[:, j] * bwd[:, j])[None, :] * acc
    assert K.sum(1).max() <= 1 + 1e-12
    return K + np.diag(1 - K.sum(1))
def stationary(K):
    M = K.T - np.eye(NP); M[-1] = 1
    b = np.zeros(NP); b[-1] = 1
    return np.linalg.solve(M, b)
tv = lambda p, q: 0.5 * np.abs(p / p.sum() - q / q.sum()).sum()
P, Pn = weight(T), weight(Tn)
one = np.ones(NS); wb = np.array([1, 1, 1, 5, 0.5, 2, 1, 1.0])
Wb = np.array([wb[list(p[1:-1])].sum() for p in paths])
Tadj = (pi[:, None] * Tn).T / pi[:, None]
K0 = shooting_matrix(T, T, one, nl)
flux = (P / P.sum())[:, None] * K0
assert np.abs(flux - flux.T).max() < 1e-15
lam2 = np.sort(np.abs(np.linalg.eigvals(K0)))[-2]; assert lam2 < 1 - 1e-3
print("lattice energies (kT), columns x=0..3:", E.tolist())
print("selection weights w, interior sites:", wb[I].tolist(), f" circulation eps = {eps:.5f}")
print(f"paths n<={NCUT}: {NP}; <n> rev = {P@nl/P.sum():.5f}, nonrev = {Pn@nl/Pn.sum():.5f}; |lambda_2| = {lam2:.4f}")
cases = [("two-way g=n", (T, T, one, nl), {}, P, P),
         ("one-way g=n", (T, T, one, nl), dict(one_way=True), P, P),
         ("two-way g=1", (T, T, one, nl**0), {}, P, nl * P),
         ("one-way g=1", (T, T, one, nl**0), dict(one_way=True), P, nl * P),
         ("two-way g=n+1", (T, T, one, nl + 1), {}, P, nl * P / (nl + 1)),
         ("two-way g=n+2", (T, T, one, nl + 2), {}, P, nl * P / (nl + 2)),
         ("biased g=W", (T, T, wb, Wb), {}, P, P),
         ("biased g=n", (T, T, wb, nl), {}, P, Wb * P / nl),
         ("nonrev bare", (Tn, Tn, one, nl), {}, Pn, None),
         ("nonrev adjoint", (Tn, Tadj, one, nl), {}, Pn, Pn),
         ("nonrev full ratio", (Tn, Tn, one, nl), dict(full=True), Pn, Pn)]
for name, args, kw, target, pred in cases:
    st = stationary(shooting_matrix(*args, **kw))
    if pred is not None: assert tv(st, pred) < 1e-10
    if pred is not target: assert tv(st, target) > 5e-3
    print(f"{name:18s} <n> = {st@nl:.5f}  TV distance to P = {tv(st, target):.2e}")

# ---------------- Part II: continuous model, atomic units ----------------
V0, a0, c0, k0, mass, kT, dt, XS, NMAX = 0.004, 1.0, 0.5, 0.04, 2000.0, 0.001, 40.0, 0.7, 150
sv = np.sqrt(kT / mass); rng = np.random.default_rng(2718)
valley = lambda x: c0 * (1 - x * x / a0**2)
pot = lambda x, y: V0 * (x * x / a0**2 - 1)**2 + 0.5 * k0 * (y - valley(x))**2
energy = lambda x, y, vx, vy: pot(x, y) + 0.5 * mass * (vx * vx + vy * vy)
def accel(x, y):
    ku = k0 * (y - valley(x))
    return -(4 * V0 * (x * x / a0**2 - 1) + 2 * c0 * ku) * x / (a0**2 * mass), -ku / mass
def step(x, y, vx, vy, ax, ay):
    vx = vx + 0.5 * dt * ax; vy = vy + 0.5 * dt * ay
    x = x + dt * vx; y = y + dt * vy
    ax, ay = accel(x, y)
    return x, y, vx + 0.5 * dt * ax, vy + 0.5 * dt * ay, ax, ay
def flow(z, n=30):
    s = (*z, *accel(z[0], z[1]))
    for _ in range(n): s = step(*s)
    return np.array(s[:4])
h = 1e-5; fa = accel(0.3, 0.2)
assert abs(fa[0] * mass + (pot(0.3 + h, 0.2) - pot(0.3 - h, 0.2)) / (2 * h)) < 1e-9
assert abs(fa[1] * mass + (pot(0.3, 0.2 + h) - pot(0.3, 0.2 - h)) / (2 * h)) < 1e-9
z = np.array([-0.3, 0.55, 1.5e-3, -5e-4]); flip = np.array([1, 1, -1, -1.0])
assert np.abs(flow(flow(z) * flip) * flip - z).max() < 1e-11
hs = np.diag([1e-5, 1e-5, 1e-8, 1e-8])
detJ = np.linalg.det(np.array([(flow(z + d) - flow(z - d)) / (2 * d.sum()) for d in hs]))
assert abs(detJ - 1) < 1e-6
def run(x, y, vx, vy, buf=None):
    """Integrate from interior points to A (-1) or B (+1); m = further interior slices."""
    idx = np.arange(x.size); end = np.zeros(x.size, int); m = end.copy(); Hx = np.zeros(x.size)
    s = (x, y, vx, vy, *accel(x, y))
    for t in range(NMAX):
        if buf is not None:
            buf[0][t, idx] = s[0]; buf[1][t, idx] = s[1]; buf[2][t, idx] = energy(*s[:4])
        s = step(*s)
        out = np.abs(s[0]) >= XS
        if out.any():
            j = idx[out]; end[j] = np.where(s[0][out] > 0, 1, -1); m[j] = t
            Hx[j] = energy(*(q[out] for q in s[:4]))
            s = tuple(q[~out] for q in s); idx = idx[~out]
            if idx.size == 0: break
    return end, m, Hx
# direct sampling: Boltzmann z_0 in the slab of A from which one step can leave A
slab = 7 * sv * dt; nd, Hd, ntry = [], [], 0
vx_only = lambda x: V0 * (x * x / a0**2 - 1)**2
assert XS + slab < a0
for _ in range(10):
    x = -XS - slab * rng.random(10**6)
    x = x[rng.random(x.size) < np.exp(-(vx_only(x) - vx_only(XS + slab)) / kT)]
    y = valley(x) + np.sqrt(kT / k0) * rng.standard_normal(x.size)
    vx, vy = sv * rng.standard_normal((2, x.size)); ntry += x.size
    s = step(x, y, vx, vy, *accel(x, y))
    assert (s[0] - x).max() < slab
    go = s[0] > -XS
    end, m, _ = run(*(q[go] for q in s[:4]))
    nd.append(m[end == 1] + 1.0); Hd.append((energy(x, y, vx, vy)[go] / kT)[end == 1])
nd, Hd = np.concatenate(nd), np.concatenate(Hd)
# TPS walkers: rule 0 correct, rule 1 no length factor, rule 2 early rejection
NW, BURN, PROD = 2000, 80, 120
W = 3 * NW; wi = np.arange(W); rule = wi // NW
buf = [np.zeros((NMAX, 2 * W)) for _ in range(3)]
store = [np.zeros((W, NMAX)) for _ in range(3)]
npath = np.zeros(W, int); H0 = np.zeros(W)
def shoot(x, y, vx, vy):
    end, m, Hx = run(np.r_[x, x], np.r_[y, y], np.r_[vx, -vx], np.r_[vy, -vy], buf)
    hA = np.where(end[:W] == -1, wi, wi + W); hB = np.where(end[:W] == -1, wi + W, wi)
    nn = m[hA] + m[hB] + 1
    return (end[:W] * end[W:] == -1) & (nn <= NMAX), nn, Hx[hA], hA, hB, m[hA]
def install(acc, nn, HA, hA, hB, mA):
    j = np.flatnonzero(acc); k = np.arange(nn[j].max())[None, :]
    col = np.where(k < mA[j, None], hA[j, None], hB[j, None]); t = np.abs(k - mA[j, None])
    for S, Bf in zip(store, buf): S[j, :k.size] = Bf[t, col]
    npath[j] = nn[j]; H0[j] = HA[j]
o = np.ones(W); first = shoot(0 * o, c0 * o, 2 * sv * o, 0 * o)
assert first[0].all(); install(*first); n_start = npath[0]
cuts = np.quantile(nd, [0.1, 0.5, 0.9]).astype(int)
obs = np.zeros((6, W)); nacc = np.zeros(W); lf2 = nval = 0
for it in range(BURN + PROD):
    i = (rng.random(W) * npath).astype(int)
    x, y, Hs = (S[wi, i] for S in store)
    vx, vy = sv * rng.standard_normal((2, W)); xi, xi2 = 1 - rng.random((2, W))
    ok, nn, HA, hA, hB, mA = shoot(x, y, vx, vy)
    dn, do = (HA - energy(x, y, vx, vy)) / kT, (H0 - Hs) / kT
    f = np.exp(np.where(ok, do - dn, 0.0))
    acc = ok & np.where(rule == 0, xi <= f * npath / nn,
                        np.where(rule == 1, xi <= f, (nn <= np.floor(npath / xi)) & (xi2 <= f)))
    if it == BURN + PROD - 1:
        e = np.flatnonzero(ok & (rule == 0) & (nn > npath + 3))[0]
        shot = (x[e], y[e], npath[e], nn[e], do[e], dn[e], f[e])
    install(acc, nn, HA, hA, hB, mA)
    if it >= BURN:
        obs += np.array([npath, H0 / kT, *(npath <= c for c in cuts), 1.0 / npath]) / PROD
        nacc += acc / PROD; lf2 += (np.log(f)**2).sum(); nval += ok.sum()
ms = lambda q: (q.mean(), q.std(ddof=1) / np.sqrt(q.size))
def nweighted(q):
    r = (nd * q).mean() / nd.mean()
    return r, (nd * (q - r)).std() / (nd.mean() * np.sqrt(nd.size))
zs = lambda p, q: (p[0] - q[0]) / np.hypot(p[1], q[1])
fs = sc.physical_constants['atomic unit of time'][0] * 1e15
print(f"V0={V0} Eh, a={a0} bohr, c={c0} bohr, k={k0} Eh/bohr^2, m={mass} m_e, state edge={XS} bohr")
print(f"kT={kT} Eh = {kT*sc.physical_constants['hartree-kelvin relationship'][0]:.1f} K; V0/kT={V0/kT:.1f}; dt={dt} au = {dt*fs:.4f} fs; n_max={NMAX}")
print(f"thermal speed = {sv:.4e} au; slab = {slab:.4f} bohr; det J (30 steps) = {detJ:.8f}")
print(f"direct: {ntry} starts, {nd.size} reactive paths; var(n) = {nd.var():.2f}; max n = {int(nd.max())}")
print(f"TPS: {NW} walkers/rule, burn-in {BURN}, production {PROD} moves, start n = {n_start}")
names = ["<n>", "<H/kT>"] + [f"Prob(n<={c})" for c in cuts]
for q, (nm, d) in enumerate(zip(names, [nd, Hd] + [(nd <= c) * 1.0 for c in cuts])):
    ref, refw = ms(d), nweighted(d); r = [ms(obs[q, rule == k]) for k in range(3)]
    assert abs(zs(r[0], ref)) < 4 and abs(zs(r[2], ref)) < 4 and abs(zs(r[1], refw)) < 4
    if q == 0: assert zs(r[1], ref) > 8
    print(f"{nm}: direct {ref[0]:.3f}+-{ref[1]:.3f}; correct {r[0][0]:.3f}+-{r[0][1]:.3f}; early-rej {r[2][0]:.3f}+-{r[2][1]:.3f}")
    print(f"   no factor {r[1][0]:.3f}+-{r[1][1]:.3f}; direct n-weighted {refw[0]:.3f}+-{refw[1]:.3f}")
inv = ms(obs[5, rule == 1]); rew = (1 / inv[0], inv[1] / inv[0]**2)
assert abs(zs(rew, ms(nd))) < 4
print(f"predicted bias var/<n> = {nd.var()/nd.mean():.3f} slices; no factor reweighted 1/<1/n> = {rew[0]:.3f}+-{rew[1]:.3f}")
print("acceptance (correct, no factor, early-rej):", " ".join(f"{nacc[rule==k].mean():.3f}" for k in range(3)))
print(f"rms ln(energy factor), valid trials = {np.sqrt(lf2/nval):.4f}")
for nm, v in (("direct", nd.mean()), ("correct", obs[0, rule == 0].mean()), ("no factor", obs[0, rule == 1].mean())):
    print(f"mean transit (n+1)dt, {nm}: {(v+1)*dt:.1f} au = {(v+1)*dt*fs:.2f} fs")
print(f"one shot: x={shot[0]:.4f}, y={shot[1]:.4f} bohr, n_old={shot[2]}, n_new={shot[3]}, ratio={shot[2]/shot[3]:.4f}")
print(f"   dH_old={shot[4]:.5f} kT, dH_new={shot[5]:.5f} kT, factor={shot[6]:.4f}, acceptance={min(1, shot[6]*shot[2]/shot[3]):.4f}")
print("OK")
```

Running it gives:

```
lattice energies (kT), columns x=0..3: [[0.0, 0.4], [1.2, 0.7], [0.9, 1.6], [0.2, -0.1]]
selection weights w, interior sites: [1.0, 5.0, 0.5, 2.0]  circulation eps = 0.00808
paths n<=6: 358; <n> rev = 3.75316, nonrev = 3.80162; |lambda_2| = 0.9740
two-way g=n        <n> = 3.75316  TV distance to P = 2.22e-15
one-way g=n        <n> = 3.75316  TV distance to P = 3.03e-15
two-way g=1        <n> = 4.23506  TV distance to P = 1.55e-01
one-way g=1        <n> = 4.23506  TV distance to P = 1.55e-01
two-way g=n+1      <n> = 3.86558  TV distance to P = 3.73e-02
two-way g=n+2      <n> = 3.93361  TV distance to P = 5.98e-02
biased g=W         <n> = 3.75316  TV distance to P = 1.38e-15
biased g=n         <n> = 3.83571  TV distance to P = 2.64e-01
nonrev bare        <n> = 3.74490  TV distance to P = 4.36e-01
nonrev adjoint     <n> = 3.80162  TV distance to P = 3.29e-15
nonrev full ratio  <n> = 3.80162  TV distance to P = 4.77e-15
V0=0.004 Eh, a=1.0 bohr, c=0.5 bohr, k=0.04 Eh/bohr^2, m=2000.0 m_e, state edge=0.7 bohr
kT=0.001 Eh = 315.8 K; V0/kT=4.0; dt=40.0 au = 0.9676 fs; n_max=150
thermal speed = 7.0711e-04 au; slab = 0.1980 bohr; det J (30 steps) = 0.99999998
direct: 6950097 starts, 12298 reactive paths; var(n) = 126.13; max n = 120
TPS: 2000 walkers/rule, burn-in 80, production 120 moves, start n = 21
<n>: direct 32.302+-0.101; correct 32.182+-0.055; early-rej 32.298+-0.056
   no factor 36.206+-0.049; direct n-weighted 36.207+-0.146
<H/kT>: direct 5.980+-0.013; correct 5.995+-0.009; early-rej 5.989+-0.010
   no factor 5.753+-0.008; direct n-weighted 5.729+-0.012
Prob(n<=20): direct 0.113+-0.003; correct 0.115+-0.002; early-rej 0.114+-0.002
   no factor 0.064+-0.001; direct n-weighted 0.063+-0.002
Prob(n<=30): direct 0.504+-0.005; correct 0.511+-0.003; early-rej 0.506+-0.003
   no factor 0.375+-0.002; direct n-weighted 0.373+-0.004
Prob(n<=47): direct 0.905+-0.003; correct 0.909+-0.001; early-rej 0.907+-0.001
   no factor 0.836+-0.001; direct n-weighted 0.833+-0.004
predicted bias var/<n> = 3.905 slices; no factor reweighted 1/<1/n> = 32.254+-0.047
acceptance (correct, no factor, early-rej): 0.314 0.406 0.315
rms ln(energy factor), valid trials = 0.0161
mean transit (n+1)dt, direct: 1332.1 au = 32.22 fs
mean transit (n+1)dt, correct: 1327.3 au = 32.11 fs
mean transit (n+1)dt, no factor: 1488.2 au = 36.00 fs
one shot: x=-0.1252, y=0.5372 bohr, n_old=22, n_new=54, ratio=0.4074
   dH_old=0.00073 kT, dH_new=-0.01042 kT, factor=1.0112, acceptance=0.4120
OK
```
